# Coulomb drag from interwire backscattering in spinless Luttinger liquids: a program that tests the result

```python
# Coulomb drag of two identical spinless wires by interwire backscattering.
# Result under test (second order in V, linear in current):
#   r_D = (h/e^2) (V/hbar v)^2 B^2/(16 pi^2 a) (pi a kT/hbar v)^(4K-3),
#   B = sqrt(pi) Gamma(K)/Gamma(K+1/2).
# K, v: Luttinger parameter and velocity of the relative mode;
# V: interwire interaction at momentum 2kF (energy*length); a: cutoff length.
# At K=1: r_D = (h/e^2) (V/hbar v)^2 kT/(4 pi hbar v).
# Example units are eV and nm; test units with hbar=v=1 are used where stated.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma, k0, expit

RQ = sc.h / sc.e**2
KB = sc.k / sc.e


def drag_law(K, hv, V, a, kT):
    """Drag resistivity in units of (h/e^2)/length."""
    B = np.sqrt(np.pi) * gamma(K) / gamma(K + 0.5)
    return (V/hv)**2 * B**2/(16*np.pi**2*a) * (np.pi*a*kT/hv)**(4*K-3)


def spectrum_closed(K, tau, a, omega=0.0, q=0.0):
    """Fourier transform of <O O+>, with hbar=v=1 and tau=1/kT."""
    g1 = abs(gamma(K + 1j*(omega+q)*tau/(4*np.pi)))**2
    g2 = abs(gamma(K + 1j*(omega-q)*tau/(4*np.pi)))**2
    time_integrals = (tau/np.pi)**2 * 2**(4*K-2)*g1*g2/gamma(2*K)**2
    return (0.5*np.exp(omega*tau/2)*(np.pi*a/tau)**(4*K)
            * time_integrals/(2*np.pi*a)**4)


def spectrum_quadrature(K, tau, a, omega=0.0, q=0.0):
    """Same transform by a direct sum over position and shifted time."""
    s = np.linspace(-6, 6, 601)
    x, t = np.meshgrid(s*tau, s*tau, indexing='ij')
    corr = (np.pi*a/tau)**(4*K) / (
        np.cosh(np.pi*(t-x)/tau)*np.cosh(np.pi*(t+x)/tau))**(2*K)
    total = np.sum(corr*np.cos(omega*t)*np.cos(q*x))*(s[1]-s[0])**2*tau**2
    return np.exp(omega*tau/2)*total/(2*np.pi*a)**4


# Thermal boson mode sum against the hyperbolic correlator.
a_test = 1e-4
logq = np.linspace(np.log(1e-6), np.log(40/a_test), 40001)
qq = np.exp(logq)
for K_test, x, t in [(0.8, 0.3, 0.2), (1.2, 0.1, 0.45)]:
    den = -np.expm1(-qq)
    mode = np.exp(-a_test*qq)*((1+np.exp(-qq))
           - 2*np.exp(-qq/2)*np.cos(qq*x)*np.cos(qq*t))/den
    mode_integral = np.sum((mode[1:]+mode[:-1])/2)*(logq[1]-logq[0])
    log_corr = (4*K_test*np.log(np.pi*a_test) - 2*K_test*np.log(
        np.cosh(np.pi*(t-x))*np.cosh(np.pi*(t+x))))
    # finite cutoff changes the logarithm by a few times a_test
    assert abs(-4*K_test*mode_integral - log_corr) < 3e-3

# Space-time quadrature against gamma functions.
for K_test, omega, q in [(0.7, 0, 0), (0.9, 2.1, 0.7), (1.2, -1.4, 2.0)]:
    numeric = spectrum_quadrature(K_test, 1.3, 0.02, omega, q)
    assert abs(numeric/spectrum_closed(K_test, 1.3, 0.02, omega, q)-1) < 1e-7


def drag_quadrature(K, kT, a, V):
    tau = 1/kT
    omega = 1e-3*kT
    net = V**2*(spectrum_quadrature(K, tau, a, omega)
                - spectrum_quadrature(K, tau, a, -omega))
    return 2*np.pi*net/omega


slopes = []
for K_test in (0.65, 0.75, 0.9, 1.0):
    low = drag_quadrature(K_test, 0.7, 0.02, 0.1)
    high = drag_quadrature(K_test, 1.4, 0.02, 0.1)
    assert abs(low/drag_law(K_test, 1, 0.1, 0.02, 0.7)-1) < 1e-5
    slope = np.log(high/low)/np.log(2)
    assert abs(slope-(4*K_test-3)) < 1e-6
    slopes.append((K_test, slope))

# Free fermions at finite current: right-left chemical potential bias omega.
energy = np.linspace(-45, 45, 18001)
de = energy[1]-energy[0]
omega = 3.0
right = np.sum(expit(-(energy-omega/2))*expit(energy))*de
left = np.sum(expit(-energy)*expit(energy+omega/2))*de
fermion_spectrum = right*left/(8*np.pi**2)
assert abs(fermion_spectrum/spectrum_closed(1, 1, 0.02, omega)-1) < 1e-7


def parabolic_drag(A, kF, kT, potential, backward=True, points=801):
    """Golden-rule drag of drifted parabolic bands, A=hbar^2/m."""
    hv, mu, density = A*kF, A*kF**2/2, kF/np.pi
    s = np.linspace(-25, 25, points)*kT/hv
    drift = 1e-3*kT/hv

    def occupation(k, shift=0.0):
        return expit(-(A*(k-shift)**2/2-mu)/kT)

    force_slope = 0.0
    for side in (1, -1):
        k = side*kF + s[:, None]
        p = (-side if backward else side)*kF + s[None, :]
        def process(shift):
            return (occupation(k, shift)*(1-occupation(p, shift))
                    * occupation(p)*(1-occupation(k)))
        change = (process(drift)-process(-drift))/(2*drift)
        weight = potential(np.abs(p-k))**2*np.sign(p-k)
        force_slope += np.sum(weight*change)*(s[1]-s[0])**2/(4*np.pi**2*A)
    return -force_slope/(2*np.pi*density**2*A)


# Parabolic fermions at low temperature against the linear law.
def constant_potential(q):
    return 0.1 + 0*q


free_low = parabolic_drag(1, 1, 0.0025, constant_potential)
free_high = parabolic_drag(1, 1, 0.005, constant_potential)
free_ratio = free_high/(0.1**2*0.005/(4*np.pi))
free_slope = np.log(free_high/free_low)/np.log(2)
assert abs(free_ratio-1) < 2e-3
assert abs(free_slope-1) < 2e-3

# Rough InAs-wire example.
mass, density, T, field = 0.03, 0.015, 1.0, 8.0
distance, gate, width, kappa = 20.0, 12.0, 5.0, 15.0
g_factor, rashba = 15.0, 0.010
barrier, barrier_height, barrier_mass = 10.0, 1.0, 0.1
A0 = sc.hbar**2/(sc.m_e*sc.e)*1e18
A = A0/mass
kF = np.pi*density
hvF, EF, kT = A*kF, A*kF**2/2, KB*T
coulomb = sc.e/(4*np.pi*sc.epsilon_0*kappa)*1e9


def gated_potential(q, radius):
    image = np.sqrt(radius**2+4*gate**2)
    q = np.maximum(q, 1e-10)
    return 2*coulomb*(k0(q*radius)-k0(q*image))


image = np.sqrt(distance**2+4*gate**2)
transform = 2*coulomb*quad(
    lambda x: 1/np.sqrt(x*x+distance**2)-1/np.sqrt(x*x+image**2),
    0, np.inf, weight='cos', wvar=2*kF)[0]
V = float(gated_potential(2*kF, distance))
assert abs(transform/V-1) < 1e-4
Va0, Ve0 = [float(gated_potential(0, r)) for r in (width, distance)]
Va2 = float(gated_potential(2*kF, width))
K = (1+(Va0-Va2-Ve0)/(np.pi*hvF))**-0.5
hv = hvF/K

# Four-branch equations of motion: order R1, L1, R2, L2.
coupling = np.kron(np.array([[Va0-Va2, Ve0], [Ve0, Va0-Va2]]),
                   np.ones((2, 2)))
motion = np.diag([1, -1, 1, -1]) @ (hvF*np.eye(4)+coupling/(2*np.pi))
values, vectors = np.linalg.eig(motion)
relative = [i for i in range(4) if values[i].real > 0
            and np.linalg.norm(vectors[:2, i]+vectors[2:, i]) < 1e-7]
assert len(relative) == 1
mode = vectors[:, relative[0]].real
K_mode = (mode[0]+mode[1])/(mode[0]-mode[1])
assert abs(K_mode/K-1) < 1e-9
assert abs(values[relative[0]].real/hv-1) < 1e-9

alpha = 1/kF
to_ohm_um = RQ*1000
r_main = drag_law(K, hv, V, alpha, kT)*to_ohm_um
r_free = (V/hvF)**2*kT/(4*np.pi*hvF)*to_ohm_um


def potential_between(q):
    return gated_potential(q, distance)


r_curved = parabolic_drag(A, kF, kT, potential_between)*to_ohm_um
r_coarse = parabolic_drag(A, kF, kT, potential_between,
                          points=401)*to_ohm_um
r_forward = parabolic_drag(A, kF, kT, potential_between,
                           backward=False)*to_ohm_um
r_forward_coarse = parabolic_drag(A, kF, kT, potential_between,
                                  backward=False, points=401)*to_ohm_um
assert abs(r_coarse/r_curved-1) < 1e-4
assert abs(r_forward_coarse/r_forward-1) < 1e-2

# One-loop coupling flow used as a size estimate.
scale = np.pi*alpha*kT/hv
log_scale = np.log(1/scale)
start = [2*(K-1), V/(np.pi*hv)]


def flow(length, z):
    return [-z[1]**2, -z[0]*z[1]]


def strong(length, z):
    return z[1]-1


strong.terminal = True
at_T = solve_ivp(flow, (0, log_scale), start, rtol=1e-9, atol=1e-12).y[:, -1]
to_strong = solve_ivp(flow, (0, 2000), start, events=strong,
                      rtol=1e-9, atol=1e-12)

# Other neglected effects.
zeeman = g_factor*sc.physical_constants['Bohr magneton in eV/T'][0]*field
sx = np.array([[0, 1], [1, 0]])
sy = np.array([[0, -1j], [1j, 0]])
spin_states = [np.linalg.eigh(zeeman/2*sx+s*rashba*kF*sy)[1][:, 0]
               for s in (1, -1)]
spin_factor = abs(np.vdot(*spin_states))**4
decay = np.sqrt(2*barrier_mass*barrier_height/A0)
tunnel = A*np.pi**2/(2*(2*width)**2)*np.exp(-decay*barrier)
mismatch_q = 2*np.pi*0.01*density
mismatch_factor = (spectrum_closed(K, 1, 0.02, 0, mismatch_q*hv/kT)
                   / spectrum_closed(K, 1, 0.02))
current = 1e-9
bias = sc.h*current/(sc.e**2*kT)
current_factor = (spectrum_closed(K, 1, 0.02, bias)
                  - spectrum_closed(K, 1, 0.02, -bias)) / (
                      bias*spectrum_closed(K, 1, 0.02))

for K_test, slope in slopes:
    print(f"Quadrature temperature exponent at K={K_test:.2f}: {slope:.4f}")
print(f"Parabolic/linear-law ratio at kT/EF=0.01: {free_ratio:.5f}")
print(f"Parabolic free-fermion temperature exponent: {free_slope:.5f}")
print(f"Input effective mass: {mass:.3f} electron masses")
print(f"Input density: {density*1000:.1f} per um")
print(f"Input temperature: {T:.2f} K; field: {field:.1f} T")
print(f"Input wire separation: {distance:.1f} nm")
print(f"Input gate distance: {gate:.1f} nm; softening: {width:.1f} nm")
print(f"Input dielectric constant: {kappa:.1f}; g factor: {g_factor:.1f}")
print(f"Fermi wave number: {kF:.5f} per nm; cutoff: {alpha:.2f} nm")
print(f"Fermi energy: {EF*1000:.3f} meV; kT: {kT*1000:.5f} meV")
print(f"hbar*vF: {hvF:.5f} eV nm; relative hbar*v: {hv:.5f} eV nm")
print(f"Intrawire V(0): {Va0:.5f} eV nm; V(2kF): {Va2:.5f} eV nm")
print(f"Interwire V(0): {Ve0:.5f} eV nm; V(2kF): {V:.5f} eV nm")
print(f"Relative K: {K:.5f}; drag exponent: {4*K-3:.5f}")
print(f"V/(hbar v): {V/hv:.5f}; pi*cutoff*kT/(hbar v): {scale:.5f}")
print(f"B(K): {np.sqrt(np.pi)*gamma(K)/gamma(K+0.5):.5f}")
print(f"Resistance quantum h/e^2: {RQ:.3f} ohm")
print(f"Backscattering drag: {r_main:.4f} ohm/um")
print(f"Noninteracting linear-law drag: {r_free:.4f} ohm/um")
for temp in (0.5, 2.0):
    value = drag_law(K, hv, V, alpha, KB*temp)*to_ohm_um
    print(f"Backscattering drag at {temp:.1f} K: {value:.4f} ohm/um")
for factor in (0.5, 2.0):
    value = drag_law(K, hv, V, factor*alpha, kT)*to_ohm_um
    print(f"Drag with cutoff times {factor:.1f}: {value:.4f} ohm/um")
print(f"Free backscattering with curvature and V(q): {r_curved:.4f} ohm/um")
print(f"Its shift on halving the mesh: {r_coarse-r_curved:.2e} ohm/um")
print(f"Bare small-momentum drag: {r_forward:.4f} ohm/um")
print(f"Its mesh shift: {r_forward_coarse-r_forward:.2e} ohm/um")
print(f"Small-momentum/free backscattering: {r_forward/r_curved:.4f}")
print(f"Initial flow coupling y: {start[1]:.5f}; at T: {at_T[1]:.5f}")
print(f"One-loop K at T: {1+at_T[0]/2:.5f}")
if len(to_strong.t_events[0]):
    T_star = hv/(np.pi*alpha*KB)*np.exp(-to_strong.t_events[0][0])
    print(f"One-loop locking temperature estimate: {T_star:.2e} K")
else:
    print("One-loop flow does not reach strong coupling")
print(f"Zeeman splitting: {zeeman*1000:.3f} meV")
print(f"Minority-spin gap/kT: {(zeeman-EF)/kT:.2f}")
print(f"Input Rashba coefficient: {rashba*1000:.1f} meV nm")
print(f"Drag factor from Rashba spin overlap alone: {spin_factor:.5f}")
print(f"Input barrier: {barrier:.1f} nm, {barrier_height:.1f} eV")
print(f"Input barrier mass: {barrier_mass:.2f} electron masses")
print(f"Rough tunnelling energy/kT: {tunnel/kT:.2e}")
print(f"Drag factor for 1 percent density mismatch: {mismatch_factor:.5f}")
print(f"At 1 nA, hI/(e kT): {bias:.5f}")
print(f"At 1 nA, nonlinear/linear drag: {current_factor:.5f}")
print(f"Thermal length hbar*v/(pi*kT): {hv/(np.pi*kT)/1000:.4f} um")
print("ALL CHECKS PASSED")
```

Output:

```
Quadrature temperature exponent at K=0.65: -0.4000
Quadrature temperature exponent at K=0.75: 0.0000
Quadrature temperature exponent at K=0.90: 0.6000
Quadrature temperature exponent at K=1.00: 1.0000
Parabolic/linear-law ratio at kT/EF=0.01: 1.00012
Parabolic free-fermion temperature exponent: 1.00013
Input effective mass: 0.030 electron masses
Input density: 15.0 per um
Input temperature: 1.00 K; field: 8.0 T
Input wire separation: 20.0 nm
Input gate distance: 12.0 nm; softening: 5.0 nm
Input dielectric constant: 15.0; g factor: 15.0
Fermi wave number: 0.04712 per nm; cutoff: 21.22 nm
Fermi energy: 2.820 meV; kT: 0.08617 meV
hbar*vF: 0.11969 eV nm; relative hbar*v: 0.12705 eV nm
Intrawire V(0): 0.30525 eV nm; V(2kF): 0.17198 eV nm
Interwire V(0): 0.08563 eV nm; V(2kF): 0.01809 eV nm
Relative K: 0.94210; drag exponent: 0.76841
V/(hbar v): 0.14239; pi*cutoff*kT/(hbar v): 0.04522
B(K): 2.07492
Resistance quantum h/e^2: 25812.807 ohm
Backscattering drag: 62.2786 ohm/um
Noninteracting linear-law drag: 33.7816 ohm/um
Backscattering drag at 0.5 K: 36.5616 ohm/um
Backscattering drag at 2.0 K: 106.0846 ohm/um
Drag with cutoff times 0.5: 73.1232 ohm/um
Drag with cutoff times 2.0: 53.0423 ohm/um
Free backscattering with curvature and V(q): 34.0153 ohm/um
Its shift on halving the mesh: 5.69e-09 ohm/um
Bare small-momentum drag: 11.4606 ohm/um
Its mesh shift: -1.88e-03 ohm/um
Small-momentum/free backscattering: 0.3369
Initial flow coupling y: 0.04532; at T: 0.06570
One-loop K at T: 0.93741
One-loop locking temperature estimate: 1.98e-05 K
Zeeman splitting: 6.946 meV
Minority-spin gap/kT: 47.88
Input Rashba coefficient: 10.0 meV nm
Drag factor from Rashba spin overlap alone: 0.96417
Input barrier: 10.0 nm, 1.0 eV
Input barrier mass: 0.10 electron masses
Rough tunnelling energy/kT: 1.34e-04
Drag factor for 1 percent density mismatch: 0.95723
At 1 nA, hI/(e kT): 0.29955
At 1 nA, nonlinear/linear drag: 1.00170
Thermal length hbar*v/(pi*kT): 0.4693 um
ALL CHECKS PASSED
```
